# How energy transfer in a monolayer responds to dipole orientation

Dear colleague,

Your donors and acceptors lie in one plane on silica, their transition dipoles frozen at independent, uniformly random angles within that plane. If you change one condition, does energy transfer grow or shrink, and by how much? I answer for five changes, first by reasoning and then by calculation.

## Premises

I treat the molecules as point dipoles and the silica as a transparent dielectric under an index-matched cover, so that the medium is uniform. Transfer is incoherent and irreversible, with the near-field Förster rate

$$k=\frac{\kappa^2}{\tau}\left(\frac{R}{r}\right)^6 .$$

Here $r$ is the pair distance, $\tau$ the donor lifetime without acceptors, $\kappa^2$ the orientation factor and $R$ the Förster radius for $\kappa^2=1$. The acceptors are placed independently and uniformly, with areal density $\sigma$ and no excluded distance, and are not saturated. Donors exchange no energy among themselves, and all are excited and detected with equal weight.

I assume $R$ = 5 nm and $\sigma$ = 0.01 nm⁻², so the efficiencies below are those of this model. Every change leaves $R$ and $\tau$ fixed.

## Range, distribution and averages

Let the unit vectors $\mathbf d$ and $\mathbf a$ of the donor and acceptor dipoles make the angle $\theta_T$ with each other, and the angles $\theta_D$ and $\theta_A$ with the unit vector $\hat{\mathbf r}$ from donor to acceptor. Then

$$\kappa=\cos\theta_T-3\cos\theta_D\cos\theta_A=\mathbf a\cdot\mathbf f,\qquad \mathbf f=\mathbf d-3(\mathbf d\cdot\hat{\mathbf r})\,\hat{\mathbf r}.$$

With $\psi$ the angle between $\mathbf a$ and $\mathbf f$,

$$\kappa=g\cos\psi,\qquad g=|\mathbf f|=\sqrt{1+3\cos^2\theta_D}.$$

Since $1\le g\le2$, we have $0\le\kappa^2\le4$. The maximum requires both dipoles along $\hat{\mathbf r}$, and zero requires $\mathbf a\perp\mathbf f$.

In your layer $\mathbf f$ lies in the plane, so $\theta_D$ and $\psi$ are independent, uniformly distributed angles. Hence $\langle g^2\rangle=5/2$, $\langle\cos^2\psi\rangle=1/2$ and $\langle\kappa^2\rangle=5/4$.

For isotropic dipoles it is $u=|\cos\theta_D|$ and $|\cos\psi|$ that are independent and uniform on $[0,1]$. Hence $\langle g^2\rangle=2$, $\langle\cos^2\psi\rangle=1/3$ and $\langle\kappa^2\rangle=2/3$. At fixed $u$, $|\kappa|$ is uniform on $[0,g]$. Integrating $1/g$ over those $u$ for which $g>|\kappa|$, and dividing by $2|\kappa|$, gives the probability density of $\kappa^2$:

$$p(\kappa^2)=\frac{1}{2\sqrt{3\kappa^2}}\times\begin{cases}\ln(2+\sqrt3), & 0<\kappa^2\le1,\\[4pt] \ln\dfrac{2+\sqrt3}{|\kappa|+\sqrt{\kappa^2-1}}, & 1<\kappa^2\le4.\end{cases}\tag{1}$$

The same factorisation gives the isotropic mean

$$\langle|\kappa|\rangle=\frac12\int_0^1 g\,du=\frac12+\frac{\ln(2+\sqrt3)}{4\sqrt3}=0.690.\tag{2}$$

## The average that governs the decay

For a donor of given orientation, Poisson statistics of the acceptors give the survival probability

$$I=\exp\left[-\frac t\tau-\sigma\int d^2r\,\left\langle1-e^{-kt}\right\rangle_{\mathbf a}\right].$$

Substitution of $w/r^6$ as the variable and an integration by parts give, for $w>0$ and dimension $m=2$ or $3$,

$$\int_0^\infty\left(1-e^{-w/r^6}\right)m\,r^{m-1}\,dr=\Gamma\!\left(1-\frac m6\right)w^{m/6}.\tag{3}$$

With $m=2$, $w=\kappa^2R^6x$ and $x=t/\tau$,

$$I=\exp\left(-x-c\,x^{1/3}\right),\qquad c=\pi\,\Gamma(2/3)\,\sigma R^2M,\qquad M=\left\langle|\kappa|^{2/3}\right\rangle.\tag{4}$$

The average in $M$ runs over the acceptor orientation and the direction of $\hat{\mathbf r}$, at fixed donor orientation. The transfer efficiency $E=1-\int_0^\infty I\,dx$ increases with $c$, so a change in $M$ moves $E$ in the same direction.

In your layer the average over $\hat{\mathbf r}$ makes all donors equivalent, and $M$ takes the value $M_0=CG$, where

$$C=\left\langle|\cos\psi|^{2/3}\right\rangle=\frac{\Gamma(5/6)}{\sqrt\pi\,\Gamma(4/3)}=0.713,\qquad G=\frac2\pi\int_0^{\pi/2}(1+3\cos^2\theta_D)^{1/3}\,d\theta_D .$$

The cube root is concave, so Jensen's inequality gives $G<(5/2)^{1/3}$. This supplies a bound for reasoning without the integral:

$$M_0<M_*=C\,(5/2)^{1/3}=0.968.\tag{5}$$

Numerical integration gives the reference values $M_0=0.946$, $c_0=1.01$ and $E_0$ = 57.1%.

## Five changes

**1. Let the dipoles spin within the plane.** Take the limit in which each dipole turns independently, at a fixed position, and fast compared with transfer and decay. Every pair then has the effective value $\kappa^2=5/4$, and the mean rate at a given distance is unchanged. Because the cube root is concave, removing the spread of $\kappa^2$ must nevertheless raise $M$. By (5), $c$ grows by a factor of at least $(5/4)^{1/3}/M_*=1.11$.

The calculation gives $c/c_0=(5/4)^{1/3}/M_0=1.14$.

**2. Stand all dipoles upright.** They are now parallel to each other and perpendicular to $\hat{\mathbf r}$, so $\kappa=1$ for every pair and $\langle\kappa^2\rangle$ falls by a fifth. Yet $M$ becomes 1, while (5) shows that $M_0<1$. Under the cube root, the gain on pairs that had $\kappa^2<1$ outweighs the loss on pairs that had $\kappa^2>1$. Transfer must therefore increase, with $c$ growing by a factor of at least $1/M_*=1.03$.

The calculation gives $c/c_0=1/M_0=1.06$. The efficiency and $\langle\kappa^2\rangle$ thus move in opposite directions.

**3. Tilt the donors and leave the acceptors flat.** Let every donor make the angle $\beta$ with the surface normal, at random azimuth. The normal component of $\mathbf d$ is perpendicular to both $\mathbf a$ and $\hat{\mathbf r}$, so each $\kappa$ is multiplied by $\sin\beta$ and each rate by $\sin^2\beta$. The distance at which a given rate is reached shrinks as the sixth root of that factor, and the enclosed area as its cube root. Transfer therefore falls, but $c$ falls less than the rates do.

Equation (4) gives $c/c_0=(\sin\beta)^{2/3}$. At $\beta$ = 10° the rates keep 3.0% of their values, whereas $c$ keeps 31%. At $\beta=0$ transfer vanishes.

**4. Freeze the dipoles at isotropic orientations, keeping the molecules in the plane.** The acceptor factor drops from $C$ to $\int_0^1v^{2/3}\,dv=3/5$, with $v=|\cos\psi|$. Lifting a donor out of the plane lowers its $g$ as well. Transfer must therefore fall for every donor, with $c/c_0\le3/(5C)=0.841$.

For the calculation, note that the donors are no longer equivalent. A donor at tilt $\beta$ has $\cos\theta_D=\sin\beta\cos\phi$, where $\phi$ is the azimuth of $\hat{\mathbf r}$ measured from the donor's projection on the plane. Thus

$$M(\beta)=\frac35\cdot\frac2\pi\int_0^{\pi/2}\left(1+3\sin^2\beta\cos^2\phi\right)^{1/3}d\phi ,$$

which runs from $3/5$ for upright donors to 0.796 for flat ones. The decay and the efficiency follow by averaging $I$ of (4) over $\cos\beta$, uniform on $[0,1]$. The donor mean of $M$ is the isotropic moment obtained from (1),

$$\overline M=\int_0^4q^{1/3}p(q)\,dq=0.740,\qquad q=\kappa^2,$$

so the mean coefficient $\bar c$ satisfies $\bar c/c_0=0.782$.

The efficiencies for these four changes are:

| Condition | $\langle\kappa^2\rangle$ | $c/c_0$ | $E$ (%) | $E-E_0$ (percentage points) |
|---|---|---|---|---|
| Flat and frozen | 5/4 | 1 | 57.1 | 0 |
| 1. Spinning in the plane | 5/4 | 1.14 | 61.5 | +4.4 |
| 2. All upright | 1 | 1.06 | 59.0 | +1.9 |
| 3. Donors at 10° from the normal | 0.0377 | 0.311 | 24.0 | −33.1 |
| 4. Isotropic and frozen | 2/3 | 0.782 (mean) | 48.8 | −8.3 |

**5. Spread the isotropic layer of change 4 into a thick film.** Take an unbounded film with acceptor number density $\rho=\sigma^{3/2}$, which preserves the spacing $\sigma^{-1/2}$. The acceptors that compete with the donor's own decay are those within about $R$. A disc of that radius holds on average $\pi\sigma R^2=0.785$ acceptors, and a sphere holds $4\pi\rho R^3/3=0.524$. I therefore expect less transfer, and take their ratio, 0.667, as an estimate of the factor by which the transfer exponent changes at $t=\tau$.

In the film, the average over all directions of $\hat{\mathbf r}$ makes the donors equivalent again. Equation (3) with $m=3$ gives

$$I=\exp\left(-x-c_f\,x^{1/2}\right),\qquad c_f=\frac{4\pi}{3}\sqrt\pi\,\rho R^3\,\langle|\kappa|\rangle .$$

By (2), the frozen film decays as if every pair had $\kappa^2=\langle|\kappa|\rangle^2=0.476$, which is below the mean $2/3$. At $t=\tau$ the ratio of its transfer exponent to the mean exponent of the layer is

$$\frac{c_f}{\bar c}=\frac43R\sqrt\sigma\;\frac{\sqrt\pi}{\Gamma(2/3)}\;\frac{\langle|\kappa|\rangle}{\overline M}=0.814,$$

where the first factor, $\tfrac43R\sqrt\sigma$, is the counting estimate. The efficiency falls from 48.8% to 40.9%.

The ratios $c/c_0$ of changes 1 to 4 are independent of $\sigma$, so their signs hold at any acceptor density within the premises. The ratio $c_f/\bar c$ grows as $\sqrt\sigma$ and passes 1 at $\sigma$ = 0.0151 nm⁻². Above that density, the transfer exponent of the film at $t=\tau$ exceeds the mean exponent of the isotropic layer of change 4.